\section*{Marcus capture by an oxide defect from two derivations}

\section{Definitions and conventions}

An empty defect in a gate oxide captures an electron from a channel state of energy $E$. After capture and lattice relaxation the electron level is $E_T$, and
\begin{equation}
\Delta E=E_T-E
\end{equation}
is positive when capture costs energy. Let $q_k$ be mass-weighted normal coordinates measured from the lattice minimum before capture. The total energies before and after capture are
\begin{align}
U_i&=\sum_k\tfrac12\omega_k^2q_k^2,\\
U_f&=\sum_k\tfrac12\omega_k^2(q_k-d_k)^2+\Delta E .
\end{align}
The electron energy $E$ has been subtracted from both. Capture displaces the minimum by $d_k$ but leaves modes and curvatures unchanged. The relaxation energy and the number of phonons it represents in each mode are
\begin{equation}
\lambda=\sum_k\lambda_k,\qquad \lambda_k=\tfrac12\omega_k^2d_k^2=S_k\hbar\omega_k .
\end{equation}
The electronic coupling $V$ is weak and independent of the $q_k$ (the Condon approximation). The lattice is in equilibrium at temperature $T$ before each capture, and $\beta=1/kT$. The result to be derived is
\begin{equation}
k_{if}=\frac{2\pi}{\hbar}|V|^2\frac{e^{-E_b/kT}}{\sqrt{4\pi\lambda kT}},\qquad
E_b=\frac{(\lambda+\Delta E)^2}{4\lambda}. \label{marcus}
\end{equation}

\section{The barrier as a crossing of parabolas}

Expanding the square in $U_f$ cancels the terms quadratic in $q_k$, because the curvatures are equal:
\begin{equation}
g\equiv U_f-U_i=\lambda+\Delta E-\sum_k\omega_k^2d_kq_k. \label{gap}
\end{equation}
The surfaces cross where $g=0$. To find the lowest crossing, minimise $U_i$ under this constraint. With a multiplier $s$, stationarity of $U_i+s\,g$ gives
\begin{equation}
\omega_k^2q_k-s\,\omega_k^2d_k=0\quad\Rightarrow\quad q_k=s\,d_k .
\end{equation}
The lowest crossing therefore lies on the straight line joining the two minima. Along that line
\begin{equation}
U_i=\lambda s^2,\qquad U_f=\lambda(1-s)^2+\Delta E ,
\end{equation}
which are two parabolas of equal curvature. Equating them gives $0=\lambda-2\lambda s+\Delta E$, so
\begin{equation}
s_c=\frac{\lambda+\Delta E}{2\lambda},\qquad
U_i(s_c)=\lambda s_c^2=\frac{(\lambda+\Delta E)^2}{4\lambda}=E_b .
\end{equation}
The barrier is measured from the initial minimum. It is $\lambda/4$ for $\Delta E=0$ and vanishes for $\Delta E=-\lambda$. For $\Delta E=\lambda$ the crossing sits at the final minimum, $s_c=1$, and $E_b=\Delta E$. Also $dE_b/d\Delta E=s_c$: the crossing position is the fraction of a small level shift that appears in the barrier.

It remains to show that the rate contains this height, and with which prefactor.

\section{First derivation: quantum lattice}

\subsection{From the golden rule to a time integral}

For weak coupling the golden rule gives $k_{if}=(2\pi/\hbar)|V|^2F(\Delta E)$, with
\begin{equation}
F=\sum_{m,n}P_m|\langle m|n'\rangle|^2\delta(E_{n'}-E_m).
\end{equation}
Here $m$ labels vibrational states of $H_i$ with thermal weights $P_m$, and $n'$ those of $H_f$, whose energies include $\Delta E$. Writing the delta function as a time integral gives
\begin{equation}
F=\int\frac{dt}{2\pi\hbar}\,C(t),\qquad
C(t)=\left\langle e^{iH_it/\hbar}e^{-iH_ft/\hbar}\right\rangle_i .
\end{equation}

Take one mode first. The operator $D=e^{-idp/\hbar}$ satisfies $DqD^\dagger=q-d$, so $H_f=DH_iD^\dagger+\Delta E$ and
\begin{equation}
C=e^{-i\Delta Et/\hbar}\left\langle e^{-idp(t)/\hbar}\,e^{idp(0)/\hbar}\right\rangle .
\end{equation}
Call the two exponents $A$ and $B$. Their commutator is a number, so $e^Ae^B=e^{A+B}e^{[A,B]/2}$. A linear form $X$ in the oscillator variables has a Gaussian thermal distribution, so $\langle e^X\rangle=e^{\langle X^2\rangle/2}$. Together these give $\exp\frac12\langle A^2+B^2+2AB\rangle$, that is
\begin{equation}
\ln C=-\frac{i\Delta Et}{\hbar}+\frac{d^2}{\hbar^2}\left[\langle p(t)p(0)\rangle-\langle p^2\rangle\right].
\end{equation}
With $p=i\sqrt{\hbar\omega/2}\,(a^\dagger-a)$ and mean occupation $\bar n$,
\begin{equation}
\langle p(t)p(0)\rangle=\frac{\hbar\omega}{2}\left[(\bar n+1)e^{-i\omega t}+\bar n e^{i\omega t}\right].
\end{equation}
The factor $(d^2/\hbar^2)(\hbar\omega/2)=\omega d^2/2\hbar$ is $S$. Put $\alpha=\beta\hbar\omega/2$. Then $\bar n+1=e^{\alpha}/(2\sinh\alpha)$ and $\bar n=e^{-\alpha}/(2\sinh\alpha)$. Independent modes multiply in $C$, so their exponents add:
\begin{equation}
\ln C=-\frac{i\Delta Et}{\hbar}-\sum_kS_k\frac{\cosh\alpha_k-\cosh(\alpha_k-i\omega_kt)}{\sinh\alpha_k}.
\end{equation}

Now replace $t$ by $t-i\beta\hbar/2$. The argument $\alpha_k-i\omega_kt$ becomes $-i\omega_kt$, and the first term supplies a factor $e^{-\beta\Delta E/2}$:
\begin{equation}
\begin{split}
F={}&e^{-\beta\Delta E/2}\int\frac{dt}{2\pi\hbar}\cos\frac{\Delta Et}{\hbar}\\
&\times\exp\Big[-\sum_kS_k\frac{\cosh\alpha_k-\cos\omega_kt}{\sinh\alpha_k}\Big]. \label{exactF}
\end{split}
\end{equation}
The sine part vanished because the rest is even in $t$. The contour may be moved because $C$ has no singularities at finite $t$ and, for a continuous phonon spectrum, tends at large $|t|$ either to zero or to an oscillation of constant amplitude. Such a remainder is the zero-phonon line at $\Delta E=0$. Its weight, $\exp(-\sum_kS_k\coth\alpha_k)$, is negligible for strong relaxation and is dropped.

The integral in (\ref{exactF}) is even in $\Delta E$, so $F(\Delta E)/F(-\Delta E)=e^{-\beta\Delta E}$. This is detailed balance between capture and the reverse transition for one pair of states, and it holds before any high-temperature approximation.

\subsection{High temperature}

For $\alpha_k\ll1$ expand the hyperbolic functions. The cosine may be expanded too if the relaxation is strong enough that $\lambda kT\gg(\hbar\omega_k)^2$: the resulting Gaussian then confines $t$ to about $\hbar/\sqrt{\lambda kT}$, where $\omega_kt$ is small. Each mode contributes
\begin{equation}
S_k\frac{\alpha_k^2+\omega_k^2t^2}{2\alpha_k}
=\frac{\beta\lambda_k}{4}+\frac{\lambda_kkT\,t^2}{\hbar^2}.
\end{equation}
After summing over modes and setting $u=t/\hbar$,
\begin{align}
F&\simeq e^{-\beta\Delta E/2-\beta\lambda/4}\int\frac{du}{2\pi}\,e^{-i\Delta Eu-\lambda kTu^2}\nonumber\\
&=\frac{1}{\sqrt{4\pi\lambda kT}}\exp\Big[-\beta\Big(\frac{\Delta E}{2}+\frac{\lambda}{4}+\frac{\Delta E^2}{4\lambda}\Big)\Big].
\end{align}
The bracket is $(\lambda+\Delta E)^2/4\lambda=E_b$, which is (\ref{marcus}).

\subsection{How high is high?}

The exponent is multiplied by $\beta\lambda$, which is large, so a small relative error in it can matter. To find the leading error, set $t=i\hbar\theta$ in the integrand with $e^{-i\Delta Et/\hbar}$ in place of the cosine. In the high-temperature form the exponent is
\begin{equation}
-\frac{\beta\Delta E}{2}+\Delta E\,\theta-\frac{\beta\lambda}{4}+\lambda kT\theta^2 ,
\end{equation}
stationary at $\theta_0=-\beta r/2$ with $r=\Delta E/\lambda$. There $\cos\omega_kt$ becomes $\cosh y_k$ with $y_k=-r\alpha_k$. To the next order,
\begin{equation}
\frac{\cosh\alpha-\cosh y}{\sinh\alpha}\simeq\frac{\alpha^2-y^2}{2\alpha}\Big[1-\frac{\alpha^2-y^2}{12}\Big].
\end{equation}
To first order, a stationary value changes by the perturbation evaluated at the old stationary point. Each mode thus adds $S_k\alpha_k^3(1-r^2)^2/24$ to the exponent. Since $S_k\alpha_k^3=\beta\lambda_k(\beta\hbar\omega_k)^2/8$,
\begin{equation}
\ln\frac{F}{F_{\rm M}}\simeq\frac{\beta\lambda\,\beta^2\langle(\hbar\omega)^2\rangle}{192}\,(1-r^2)^2, \label{corr}
\end{equation}
where $F_{\rm M}$ is the Marcus form and the average weights each mode by $\lambda_k/\lambda$. Small $\beta\hbar\omega$ is thus not sufficient: the right side of (\ref{corr}) must also be small. Its positive sign is the effect of nuclear tunnelling, since quantum vibrational states overlap below the classical crossing height. Near $|r|=1$ this term vanishes, and the smaller terms omitted here decide the sign of the deviation.

\section{Second derivation: classical lattice}

Now let the coordinates follow classical trajectories on $U_i$, so that the gap $g$ is a function of time. Starting with the defect empty, the amplitude $c_f$ of the captured state obeys, to first order in $V$,
\begin{equation}
i\hbar\,\dot c_f=V^*\exp\Big[\frac{i}{\hbar}\int^tg(t')\,dt'\Big].
\end{equation}
The phase varies rapidly except near a time $t_0$ at which $g=0$. There $g\simeq\dot g\,(t-t_0)$, the phase is quadratic, and the Fresnel integral gives
\begin{equation}
P=\frac{|V|^2}{\hbar^2}\left|\int dt\,e^{i\dot g(t-t_0)^2/2\hbar}\right|^2=\frac{2\pi|V|^2}{\hbar|\dot g|}.
\end{equation}
This is the weak-coupling Landau--Zener probability for one passage. A fast passage leaves less time to make the transition.

The passages occur at the zeros of $g(t)$, and $\sum_n\delta(t-t_n)=|\dot g|\,\delta(g)$ counts them in both directions. If successive passages have unrelated phases, their probabilities add, and the rate is the thermal average
\begin{equation}
k_{if}=\Big\langle|\dot g|\,\delta(g)\,\frac{2\pi|V|^2}{\hbar|\dot g|}\Big\rangle=\frac{2\pi}{\hbar}|V|^2\langle\delta(g)\rangle .
\end{equation}
The speed cancels: fast trajectories cross more often, but are less likely to transfer the electron at each crossing. This is why no vibrational attempt frequency appears in (\ref{marcus}).

By (\ref{gap}), $g$ is a constant plus a sum of independent Gaussian variables with $\langle q_k^2\rangle=kT/\omega_k^2$. Its mean is $\lambda+\Delta E$ and its variance is
\begin{equation}
\sum_k\omega_k^4d_k^2\frac{kT}{\omega_k^2}=kT\sum_k\omega_k^2d_k^2=2\lambda kT .
\end{equation}
The probability density at $g=0$ is therefore
\begin{equation}
\langle\delta(g)\rangle=\frac{1}{\sqrt{4\pi\lambda kT}}\exp\Big[-\frac{(\lambda+\Delta E)^2}{4\lambda kT}\Big],
\end{equation}
and (\ref{marcus}) follows again. The exponential is the Boltzmann factor of the lowest crossing found in Section 2.

The Fresnel step assumed that $\dot g$ changes little during a passage, and this is a condition of its own. Without it, the phase $\int_0^tg\,dt'/\hbar$ is still a Gaussian variable, and its average puts $-\sum_k2\lambda_kkT(1-\cos\omega_kt)/(\hbar\omega_k)^2$ in the exponent of the time integral for the rate. The $t^2$ term of the cosine gives (\ref{marcus}). The $t^4$ term, evaluated at the stationary point $|t|=\hbar\beta(1+r)/2$ on the imaginary axis, adds $\beta\lambda\,\beta^2\langle(\hbar\omega)^2\rangle(1+r)^4/192$ to the logarithm of the rate at leading order. This must be small, a requirement of the same kind as that on (\ref{corr}). For the zero-field example below it is about 0.2, several times the quantum value, so it is a limit on the derivation and not an estimate of the true correction.

\section{What each derivation assumes}

Both derivations use weak, coordinate-independent coupling, a lattice that returns to equilibrium before each capture, and equal harmonic curvatures. With unequal curvatures the gap would contain quadratic terms, its distribution would no longer be Gaussian, and $E_b$ would need another expression.

The quantum route keeps vibrational quantisation until the last step. It therefore supplies the error estimate (\ref{corr}) and a usable lineshape (\ref{exactF}) when that error is large. The classical route keeps only trajectories that reach the crossing, so its result contains no tunnelling, but it shows what weak coupling requires. The transition probability per passage must be small at typical speeds. From (\ref{gap}) and $\langle\dot q_k^2\rangle=kT$, the mean square speed of the gap is $\langle\dot g^2\rangle=2\lambda kT\langle\omega^2\rangle$, with the same average as in (\ref{corr}). The condition is
\begin{equation}
\frac{2\pi|V|^2}{\hbar}\ll\sqrt{2\lambda kT\langle\omega^2\rangle}.
\end{equation}
If it fails, repeated transitions at one crossing matter and the rate no longer grows as $|V|^2$.

The Arrhenius slope differs slightly from the crossing height. At fixed $V$, $\lambda$ and $\Delta E$, (\ref{marcus}) depends on temperature as $\beta^{1/2}e^{-\beta E_b}$, so
\begin{equation}
-\frac{\partial\ln k_{if}}{\partial\beta}=E_b-\frac{kT}{2}. \label{slope}
\end{equation}

\section{Capture from the channel band}

A channel offers many states $j$. Let $\Gamma=2\pi\sum_j|V_j|^2\delta(E-E_j)$ be constant above the band edge $E_c$, counting every state available for capture. From here on $\Delta E=E_T-E_c$, and an electron at $E_c+\epsilon$ sees the level difference $\Delta E-\epsilon$. For nondegenerate electrons
\begin{equation}
k_c=\frac{\Gamma}{\hbar}e^{-\beta(E_c-E_F)}J,\quad
J=\int_0^\infty d\epsilon\,\frac{e^{-\beta\epsilon-\beta(\lambda+\Delta E-\epsilon)^2/4\lambda}}{\sqrt{4\pi\lambda kT}} .
\end{equation}
Completing the square,
\begin{equation}
4\lambda\epsilon+(\lambda+\Delta E-\epsilon)^2=(\epsilon+\lambda-\Delta E)^2+4\lambda\Delta E ,
\end{equation}
so that
\begin{equation}
J=e^{-\beta\Delta E}\,\tfrac12\,{\rm erfc}(z),\qquad z=\frac{\lambda-\Delta E}{\sqrt{4\lambda kT}} .
\end{equation}

For $z\gg1$, ${\rm erfc}(z)\simeq e^{-z^2}/(z\sqrt\pi)$. Since $\beta\Delta E+z^2=\beta E_b$,
\begin{equation}
J\simeq\frac{1}{\lambda-\Delta E}\sqrt{\frac{\lambda kT}{\pi}}\;e^{-\beta E_b}. \label{lead}
\end{equation}
Electrons within about $2\lambda kT/(\lambda-\Delta E)$ of the band edge dominate, and the crossing barrier survives the sum over states. The prefactor now varies as $\beta^{-1/2}$, so the Arrhenius energy of $J$ is about $E_b+kT/2$, instead of the single-state value (\ref{slope}). At fixed $\Gamma$ and $E_c-E_F$, that of $k_c$ is larger by $E_c-E_F$.

For $\Delta E$ well above $\lambda$, ${\rm erfc}(z)\to2$ and $J\to e^{-\beta\Delta E}$. The total cost $\epsilon+(\lambda+\Delta E-\epsilon)^2/4\lambda$ is then lowest at $\epsilon=\Delta E-\lambda$, where it equals $\Delta E$. Hot electrons take over, and the band-edge crossing no longer sets the exponent. For $\lambda=1$ eV, $\Delta E=1.8$ eV and $T=400$ K, the numerical output gives $Je^{\beta\Delta E}=0.999$, although the band-edge crossing lies at 1.96 eV.

\section{A defect under gate bias}

Take round model parameters: $T=400$ K, so $kT=34.47$ meV; $\lambda=1$ eV, spread evenly over phonons of 10 to 30 meV; $\Gamma=10^{-9}$ eV; and $E_c-E_F=0.15$ eV. The defect lies 0.6 nm inside the oxide, with $\Delta E=0.4$ eV at zero field. A positive gate bias producing 5 MV/cm lowers its level relative to the channel by
\begin{equation}
(5\times10^8\ {\rm V/m})(0.6\times10^{-9}\ {\rm m})\,e=0.3\ {\rm eV},
\end{equation}
leaving $\Delta E=0.1$ eV. In a transistor the bias also changes $E_c-E_F$ and $\Gamma$. For SiO$_2$ on silicon, a field of 5 MV/cm corresponds to a channel charge of roughly $10^{13}$ electrons per cm$^2$, which brings the Fermi level close to the band edge or above it, where the nondegenerate formula fails. Both quantities are held fixed here to isolate the barrier, so the rates with the field illustrate its effect and are not predictions for a device. The two barriers are
\begin{equation}
\frac{(1.4)^2}{4}=0.490\ {\rm eV},\qquad \frac{(1.1)^2}{4}=0.3025\ {\rm eV}.
\end{equation}
The crossing moves from $s_c=0.70$ to 0.55. The mean, 0.625, times the level shift of 0.3 eV gives the barrier lowering, 0.1875 eV.

At zero field $J=1.018\times10^{-7}$, the occupation factor is $1.2885\times10^{-2}$ and $\Gamma/\hbar=1.519\times10^6\ {\rm s}^{-1}$. Their product is
\begin{equation}
k_c=1.99\times10^{-3}\ {\rm s}^{-1},\qquad 1/k_c\simeq502\ {\rm s}.
\end{equation}
With the field, $J=1.672\times10^{-5}$, which gives $k_c=0.327\ {\rm s}^{-1}$ and a capture time of 3.05 s. These are mean waiting times for a capture event, not for lasting charge. With the Fermi level held fixed, the defect level under the field still lies $0.10+0.15=0.25$ eV above the Fermi level. By detailed balance the captured electron then returns to the channel faster than capture occurs, by a factor of order $e^{0.25/0.03447}\sim10^3$, so the defect is empty most of the time. Lasting negative charge, which would shift the threshold voltage upwards, requires a level near or below the Fermi level.

The speed-up is a factor of 164, whereas the barrier change alone would give $e^{0.1875/0.03447}\simeq230$. The prefactor in (\ref{lead}) more than accounts for the difference: $1/(\lambda-\Delta E)$ is multiplied by $0.6/0.9=0.667$, giving 154. The leading form overestimates $J$ by factors of 1.150 and 1.075 in the two cases, and their ratio, 1.070, restores 164.

For a single state at the band edge, the quantum lineshape exceeds the Marcus one by factors of 1.044 and 1.063, whose logarithms are 0.043 and 0.061. Equation (\ref{corr}) predicts 0.039 and 0.054; the remainder comes from terms it omits. For the whole band the quantum rates are higher than the Marcus ones by 5.1\% and 6.4\%. These corrections are small because the model phonons are soft. The phonons of SiO$_2$ extend well above 30 meV, and (\ref{corr}) grows as $\langle(\hbar\omega)^2\rangle$, so a defect coupled to the stiffer modes can have a much larger correction at the same $\lambda$ and $T$.

The quantum Arrhenius energies of the single-state rate are 0.469 and 0.279 eV, against 0.473 and 0.285 eV from (\ref{slope}). The correction (\ref{corr}) varies as $\beta^3$, so it lowers the slope by $3kT$ times its value, or 4.0 and 5.6 meV. This accounts for most of the two differences.

For $|\Delta E|<\lambda$, stiffer phonons, stronger relaxation and a lower temperature all increase the correction (\ref{corr}), and together they can make it large. For one 60 meV mode with $\lambda=2$ eV, $T=300$ K and $\Delta E=0$, the lineshape is a comb of lines spaced by $\hbar\omega$, and the weight of a line divided by $\hbar\omega$ replaces the smooth $F$. Here $\beta\hbar\omega=2.321$ and $\beta\lambda=(2/0.060)\times2.321=77.4$. Equation (\ref{corr}) gives $77.4\times2.321^2/192=2.17$, a factor of about 8.8, while the full quantum weight exceeds the Marcus value by a factor of 7.6. The crossing height is still $\lambda/4=0.5$ eV, but the high-temperature rate is too small by nearly an order of magnitude, and (\ref{exactF}) or its one-mode comb should be used instead.

\section*{Computed results}
\begin{verbatim}
temperature = 400 K; kT = 34.469 meV
relaxation energy = 1.00 eV
phonon band = 10 to 30 meV
rms phonon energy = 20.82 meV
channel width gamma = 1.0e-09 eV
gamma/hbar = 1.5193e+06 1/s
band edge minus Fermi level = 0.15 eV
channel occupation factor = 1.2885e-02
defect depth = 0.6 nm; field = 5.0 MV/cm
level shift by the field = 0.300 eV
[zero field] dE = 0.400 eV; crossing s = 0.700
[zero field] barrier = 0.4900 eV = 14.216 kT
[zero field] Marcus lineshape = 1.0185e-06 1/eV
[zero field] quantum lineshape = 1.0631e-06 1/eV
[zero field] quantum/Marcus = 1.0438
[zero field] predicted log correction = 0.0389
[zero field] Arrhenius energy, quantum = 0.4686 eV
[zero field] barrier minus kT/2 = 0.4728 eV
[zero field] band integral = 1.0175e-07
[zero field] leading form/closed form = 1.1501
[zero field] band rate, quantum/Marcus = 1.0510
[zero field] Boltzmann/Fermi rate = 1.0034
[zero field] capture rate = 1.9919e-03 1/s
[zero field] capture time = 5.0204e+02 s
[with field] dE = 0.100 eV; crossing s = 0.550
[with field] barrier = 0.3025 eV = 8.776 kT
[with field] Marcus lineshape = 2.3461e-04 1/eV
[with field] quantum lineshape = 2.4949e-04 1/eV
[with field] quantum/Marcus = 1.0634
[with field] predicted log correction = 0.0540
[with field] Arrhenius energy, quantum = 0.2793 eV
[with field] barrier minus kT/2 = 0.2853 eV
[with field] band integral = 1.6724e-05
[with field] leading form/closed form = 1.0746
[with field] band rate, quantum/Marcus = 1.0641
[with field] Boltzmann/Fermi rate = 1.0042
[with field] capture rate = 3.2738e-01 1/s
[with field] capture time = 3.0545e+00 s
barrier lowering by the field = 0.1875 eV
capture speed-up by the field = 164.36
high level dE = 1.8 eV: band integral*exp(dE/kT) = 0.9988
high level: edge crossing height = 1.960 eV
stiff case: T = 300 K; lam = 2.0 eV; dE = 0 eV
stiff case: phonon = 60 meV = 2.321 kT
stiff case: quantum/Marcus = 7.586
\end{verbatim}
